# Terrace Width Limit for 3C Island Nucleation in Step-Controlled SiC Epitaxy

A silicon-carbide layer grown on a terrace that is too wide can lose the polytype of its substrate. An atom that joins a step on a 4H-SiC(0001) surface finds the stacking order written in the exposed edge, and the step copies that order as it advances. An island formed in the middle of a terrace has no such edge to copy. Its bilayer may take the stacking that starts cubic 3C-SiC, and the resulting inclusion spoils the film for a high-voltage device. Adatoms must therefore reach a step before they gather densely enough to form islands, which limits the distance between steps.

Consider straight, parallel steps one bilayer high, of height \(h\), separated by terraces of width \(L\). Let \(x\) run across a terrace from \(-L/2\) to \(L/2\). Silicon is taken as the rate-limiting species, with carbon available wherever silicon is incorporated. Silicon adatoms arrive at flux \(F\), diffuse with constant \(D\), and desorb after a mean time \(\tau\). Their density per area is \(n(x)\). In a steady state, diffusion, desorption and arrival balance:
\[
D\frac{d^2n}{dx^2}-\frac{n}{\tau}+F=0 .
\]
The steps are absorbing in the sense that exchange with them is fast, so they hold the adatom density at its equilibrium value:
\[
n(\pm L/2)=n_{\rm eq}.
\]
Loss of adatoms to islands is omitted, since the aim is to find when islands are still rare.

The steps themselves move, at speed \(v\). In a frame moving with them the balance gains a term \(v\,dn/dx\). Compared with the diffusion term it is of relative size \(vL/D\) or less, so it can be neglected when \(vL/D\ll1\).

Define the excess density \(m=n-n_{\rm eq}\), the excess flux \(G=F-n_{\rm eq}/\tau\), and the diffusion length \(\lambda=\sqrt{D\tau}\). Substituting \(n=n_{\rm eq}+m\) gives
\[
D m''-\frac{m}{\tau}+G=0,\qquad m(\pm L/2)=0 .
\]
A constant solution is \(m=G\tau\). The homogeneous equation \(m''=m/\lambda^2\) has solutions \(\cosh(x/\lambda)\) and \(\sinh(x/\lambda)\), and the equal boundary values exclude the odd one. Thus \(m=G\tau+A\cosh(x/\lambda)\). Setting \(m(L/2)=0\) fixes \(A=-G\tau/\cosh u\), where \(u=L/(2\lambda)\), and
\[
n-n_{\rm eq}=G\tau\left[1-\frac{\cosh(x/\lambda)}{\cosh u}\right].
\]
For growth, \(G>0\), and the maximum lies at \(x=0\), where \(\cosh(x/\lambda)\) is smallest.

A reactor is usually described by its growth rate \(R\), so \(G\) should be expressed through \(R\). The adatom current into a step from one terrace is
\[
J=D\left|\frac{dn}{dx}\right|_{L/2}
=\frac{DG\tau}{\lambda}\tanh u=G\lambda\tanh u,
\]
because \(D\tau=\lambda^2\). Each step receives \(2J\) per unit length, one share from either side. Let \(n_0\) be the number of silicon sites per area in one bilayer. A step advancing at speed \(v\) fills \(n_0v\) sites per length and time, if the small density \(n_{\rm eq}\ll n_0\) already on the surface is neglected. The film rises by \(h\) each time a step crosses one terrace width, so \(R=hv/L\). Hence
\[
2G\lambda\tanh u=n_0v=\frac{n_0RL}{h},
\qquad
G=\frac{n_0RL}{2h\lambda\tanh u}.
\]

Let \(\alpha=n/n_{\rm eq}\) be the supersaturation ratio. At mid-terrace,
\[
\alpha_{\max}-1=\frac{G\tau}{n_{\rm eq}}\left(1-\frac1{\cosh u}\right)
=\frac{n_0RL\tau}{2h\lambda n_{\rm eq}}\,
\frac{\cosh u-1}{\sinh u}.
\]
The identities \(\cosh u-1=2\sinh^2(u/2)\) and \(\sinh u=2\sinh(u/2)\cosh(u/2)\) reduce the last fraction to \(\tanh(u/2)\). With \(\tau/\lambda=\lambda/D\),
\[
\boxed{\;\alpha_{\max}-1=\frac{n_0RL\lambda}{2hDn_{\rm eq}}
\tanh\frac{L}{4\lambda}\;}
\]

What remains is the supersaturation that the surface tolerates. Treat the adatoms as a dilute ideal lattice gas, and take the carbon activity to be the same on the terrace as at the steps. Moving one silicon atom, with its carbon partner, from the gas into a large island then lowers the free energy by \(kT\ln\alpha\). A round island of \(i\) SiC pairs has area \(i/n_0\), radius \(r=\sqrt{i/(\pi n_0)}\) and perimeter \(2\sqrt{\pi i/n_0}\). If its edge costs a free energy \(\gamma\) per length, then
\[
\frac{\Delta G_i}{kT}=-i\,s+b\sqrt i,\qquad
s=\ln\alpha,\qquad
b=\frac{2\gamma}{kT}\sqrt{\frac{\pi}{n_0}} .
\]
The derivative \(-s+b/(2\sqrt i)\) vanishes at the critical size \(i^*=(b/2s)^2\). Inserting this size gives the barrier
\[
\frac{\Delta G^*}{kT}=-\frac{b^2}{4s}+\frac{b^2}{2s}=\frac{b^2}{4s}.
\]
Smaller islands tend to dissolve and larger ones tend to grow.

The barrier must be turned into a rate. Let an edge site have length \(a\), the lattice constant. The chance that an adatom stands beside it is about \(na^2\), and the hopping rate is about \(D/a^2\), so each edge site receives adatoms at a rate \(Dn\). Multiplying by the number of edge sites gives the attachment rate
\[
f_i=\frac{2Dn}{a}\sqrt{\frac{\pi i}{n_0}} .
\]
Let \(N_i\) be the actual density of islands of size \(i\), and \(g_i\) their detachment rate. In a steady state the same net current \(I\) passes every size:
\[
I=f_iN_i-g_{i+1}N_{i+1}.
\]
A constrained equilibrium with no net current would have densities \(c_i=n_0\exp(-\Delta G_i/kT)\), with \(n_0\) counting the possible positions. Detailed balance requires \(f_ic_i=g_{i+1}c_{i+1}\). Dividing the current by this common product gives
\[
\frac{I}{f_ic_i}=\frac{N_i}{c_i}-\frac{N_{i+1}}{c_{i+1}} .
\]
Summed over \(i\), the right side telescopes. The smallest clusters are in equilibrium, so the first ratio is 1. Large islands are removed from the count, so the last ratio tends to 0. Therefore \(1/I=\sum_i1/(f_ic_i)\).

When many sizes near \(i^*\) contribute, the sum may be replaced by an integral:
\[
\frac1I\simeq\frac{a}{2Dn\sqrt{\pi n_0}}
\int_0^\infty\frac{di}{\sqrt i}\,e^{-si+b\sqrt i}.
\]
Put \(i=y^2\), so that \(di/\sqrt i=2\,dy\), and complete the square:
\[
-sy^2+by=\frac{b^2}{4s}-s\left(y-\frac b{2s}\right)^2 .
\]
For a high barrier the Gaussian is negligible at \(y\le0\), and the lower limit can be moved to \(-\infty\). The Gaussian integral is \(\sqrt{\pi/s}\), and with \(n=\alpha n_{\rm eq}\),
\[
I(\alpha)=\frac{Dn_{\rm eq}\alpha}{a}\sqrt{n_0\ln\alpha}\;
\exp\left(-\frac{b^2}{4\ln\alpha}\right).
\]

This rate is never zero for \(\alpha>1\), so avoiding islands means keeping them below a stated density. A film of thickness \(d\) takes a time \(d/R\) to grow. If at most \(N_{\max}\) islands per area are allowed, the threshold \(\alpha_c\) is defined by
\[
I(\alpha_c)=\frac{N_{\max}R}{d}.
\]
Because \(I\) increases with \(\alpha\), the rate averaged over a terrace is below the rate at its centre. Requiring \(\alpha_{\max}\le\alpha_c\) is therefore sufficient within the model, though not necessary. A further margin comes from counting every island as 3C, although some continue the substrate stacking.

Setting \(\alpha_{\max}=\alpha_c\) gives the maximum width:
\[
\boxed{\;L_{\max}\tanh\frac{L_{\max}}{4\lambda}
=\frac{2hDn_{\rm eq}(\alpha_c-1)}{n_0R\lambda}\;}
\]
The left side rises steadily from zero without bound, so there is one solution.

If \(L_{\max}\ll\lambda\), then \(\tanh(L/4\lambda)\simeq L/4\lambda\), and
\[
L_{\max}\simeq\sqrt{\frac{8hDn_{\rm eq}(\alpha_c-1)}{n_0R}} .
\]
The desorption time has dropped out, since nearly all adatoms reach a step first. Because \(\tanh z<z\) for positive \(z\), this expression is always below the full solution at the same \(\alpha_c\), and is a safe estimate for ideally absorbing steps. In the opposite limit the hyperbolic tangent tends to 1, and \(L_{\max}\) approaches the right side of the boxed condition. Steps then collect only from strips about \(\lambda\) wide. Holding \(R\) fixed on wider terraces requires a larger flux, which raises the density at the centre.

For an example, take \(T=1873\) K, \(R=10\) µm/h and \(d=10\) µm, with one island allowed per cm². The model lattice has \(a=0.308\) nm and \(h=0.252\) nm, close to the 0.31 and 0.25 nm of 4H-SiC, and \(n_0=2/(\sqrt3a^2)=12.17\) nm⁻². The surface parameters are round model choices: \(D=2.5\times10^{-6}\) cm²/s, \(\tau=40\) µs, \(n_{\rm eq}/n_0=10^{-4}\) and \(\gamma=2\) eV/nm. They give \(\lambda=100\) nm and, with \(kT=0.1614\) eV, \(b=12.59\).

The film grows for one hour, so the allowed nucleation rate is \(1/3600=2.78\times10^{-4}\) cm⁻² s⁻¹. Taking the logarithm of the threshold condition gives
\[
\frac{b^2}{4\ln\alpha_c}=
\ln\frac{Dn_{\rm eq}\sqrt{n_0}/a}{N_{\max}R/d}
+\ln\alpha_c+\tfrac12\ln(\ln\alpha_c).
\]
The first term on the right is \(\ln(3.45\times10^{20}/2.78\times10^{-4})=55.5\). A numerical root search gives \(\ln\alpha_c=0.708\), or \(\alpha_c=2.03\). The barrier is \(56\,kT\), and the critical island has about 79 pairs and a radius of 1.4 nm. It is large enough for a continuum edge energy to be a reasonable approximation.

The growth flux is \(n_0R/h=134.2\) nm⁻² s⁻¹, and the equilibrium desorption flux is \(n_{\rm eq}/\tau=30.43\) nm⁻² s⁻¹. Since \(D/\lambda=\lambda/\tau\), the width condition becomes
\[
L_{\max}\tanh\frac{L_{\max}}{400\ {\rm nm}}
=200\ {\rm nm}\times\frac{30.43}{134.2}\times1.029
=46.7\ {\rm nm}.
\]
Its root is \(L_{\max}=139\) nm; the short-terrace formula gives 137 nm. To meet this criterion with single-bilayer steps, the surface must be tilted by at least
\[
\theta_{\min}=\arctan\frac{h}{L_{\max}}=0.10^\circ .
\]

A wafer cut 4° off axis has single-step terraces only 3.6 nm wide, and the peak excess \(\alpha_{\max}-1\) is then \(7\times10^{-4}\). This margin shrinks if steps bunch. A bunch of \(p\) bilayers needs \(pn_0\) atoms per area swept but moves at \(v=RL/(ph)\), so its uptake is still \(n_0RL/h\). The width limit is unchanged, provided the bunch absorbs as readily as a single step. At 4° its terrace is \(3.604p\) nm wide, so regular bunches may contain up to 38 bilayers, a height of 9.6 nm.

One wide terrace within an otherwise regular train is a different case, because the flux, not the local growth rate, is shared with its neighbours. With \(S=G\tau/n_{\rm eq}\), the original profile gives
\[
S\left(1-\frac1{\cosh u}\right)=\alpha_c-1
\quad\Longrightarrow\quad
L=2\lambda\,{\rm arcosh}\frac{S}{S-(\alpha_c-1)} .
\]
This requires \(S>\alpha_c-1\). Otherwise even an infinitely wide terrace stays below the threshold. In the 4° train desorption of the excess is negligible, so \(S=134.2/30.43=4.41\) and the lone terrace may be 152 nm wide. The limit exceeds 139 nm because a uniform array of 139 nm terraces loses 14% of its excess flux \(G\) to desorption, and needs a higher flux to keep the same \(R\). This width describes a momentary geometry. The two steps bounding the wide terrace collect far more than the others and move at about 730 nm/s, against 40 nm/s in the train, so the lower one reaches its neighbour within about 5 ms. If colliding steps merge into bunches, the terrace shrinks to about 100 nm while one bilayer grows (0.09 s). The 152 nm limit applies as stated only to a terrace that something outside the model keeps wide.

Growth rate has a strong effect. With the surface parameters and film thickness fixed, \(L_{\max}\) is 515 nm at 1 µm/h and 45 nm at 100 µm/h, while \(\alpha_c\) moves only from 1.97 to 2.09. The upper decade nearly follows the short-terrace law \(R^{-1/2}\). The lower decade changes faster because desorption matters on the wider terraces.

Several approximations can be sized. Integrating \(I\) numerically over the terrace gives 0.14 islands per cm² at \(L_{\max}\), below the allowed value of 1. Using this average as the criterion moves the limit to 143 nm. Step motion is unimportant here, since \(vL/D=9\times10^{-4}\).

Steps may resist attachment. Let the boundary condition be \(J=(D/\ell)(n_{\rm edge}-n_{\rm eq})\), where \(\ell\) is an attachment length. At fixed \(R\), the current \(J=n_0RL/(2h)\) is fixed. The solution \(n=F\tau-B\cosh(x/\lambda)\) has \(J=DB\sinh u/\lambda\), so \(B\) is fixed too, and so is the rise \(B(\cosh u-1)\) from edge to centre. The whole profile is lifted by \(\ell J/D\), giving
\[
\alpha_{\max}-1=\frac{n_0RL}{2hDn_{\rm eq}}
\left[\lambda\tanh\frac{L}{4\lambda}+\ell\right].
\]
For \(\ell=10\) nm the limit falls to 120 nm, and the largest regular bunch at 4° from 38 to 33 bilayers.

The prefactor of \(I\) is uncertain in both directions. At \(\alpha=1\) the formula for \(c_i\) gives \(c_1=n_0e^{-b}\), which is 29 times smaller than \(n_{\rm eq}\). Raising the rate by this factor lowers the limit to 134 nm. Conversely, an island depletes the adatoms around it. Equating the diffusion current \(2\pi D(n-n_r)/\ln(L/2r)\) from a distance \(L/2\) to the attachment current \(2\pi rDn_r/a\), where \(n_r\) is the density at the island edge, reduces attachment by the factor
\[
1+\frac ra\ln\frac L{2r}=19
\]
for the critical island. Detailed balance requires detachment to slow by the same factor, so the nucleation rate falls by about as much. Dividing the rate by 19 raises the limit to 145 nm. These large factors matter little because they enter \(\alpha_c\) through a logarithm.

The edge energy matters more, since the barrier contains \(\gamma^2\): changing \(\gamma\) by −10% or +10% gives 121 or 160 nm. Island shape acts in the same way: at equal area and \(\gamma\), a triangular island has 29% more edge than a round one, which raises the limit to about 206 nm. If 3C stacking lowered the island energy by an assumed 5 meV per pair, the limit would be 135 nm.

To estimate the effect of temperature, let \(D=(a^2\nu/4)e^{-E_D/kT}\), \(n_{\rm eq}=n_0e^{-E_f/kT}\) and \(\tau=\nu^{-1}e^{E_{\rm des}/kT}\), with \(\nu=10^{13}\) s⁻¹. Matching the values at 1873 K gives \(E_D=1.11\), \(E_f=1.49\) and \(E_{\rm des}=3.20\) eV. At 1773 K, with \(R\) and \(\gamma\) held fixed, \(\alpha_c\) rises to 2.23 but \(L_{\max}\) falls to 95 nm. The loss of adatom transport, through the product \(Dn_{\rm eq}\), outweighs the higher threshold.

The temperature, growth rate and 4° tilt lie in the regime of hot-wall 4H-SiC epitaxy. The surface parameters are much less certain: they depend on the gas chemistry and the crystal face, and the values here are not measurements. Unlike the nucleation prefactor, \(D\) and \(n_{\rm eq}\) enter the width condition directly. With the other parameters fixed, a tenfold decrease or increase of \(D\) gives 45 or 428 nm, and of \(n_{\rm eq}\) 45 or 515 nm, so the tilt ranges from about 0.03° to 0.32°. The tilt of 0.10° is therefore a model estimate, not a wafer specification. Real surfaces depart from ideal absorbing steps, which for the assumed \(\ell=10\) nm costs 14% of the width. They also contain particles, scratches and dislocations, where islands can form at a lower barrier. The present calculation does not size that effect. A narrower terrace lowers the supersaturation, and so slows nucleation at a defect that still presents a barrier, but a width below \(L_{\max}\) does not guarantee that such defects start no 3C inclusions. As a design rule, \(L_{\max}\) applies to clean terraces with known surface parameters, and it should be evaluated over the whole range of temperature and growth rate in the process. In the example, cooling and faster growth each lower the limit. With other activation and edge energies, the effect of cooling has to be computed again.
